# Exponential decay of the lateral potential above a charged nanocrystal lattice

## What dimensions and symmetry fix

Place a charge $q$ on every site of a square lattice of pitch $a$, in a dielectric of permittivity $\varepsilon$. The only lengths are $a$ and the distance $z$ from the lattice plane. Any potential difference between two lateral positions, fixed as fractions of the cell, must therefore have the form

$$\Delta=\frac{q}{\varepsilon a}\,f\!\left(\frac{z}{a}\right).$$

Symmetry restricts $f$. The potential repeats with period $a$ along $x$ and $y$, so its slowest lateral variation is $\cos(2\pi x/a)$ or $\cos(2\pi y/a)$. Away from the charges it obeys Laplace's equation: negative curvature along $x$ must be balanced by positive curvature along $z$. For $\cos(Kx)\,g(z)$ this means $g''=K^2g$, and the solution that stays bounded far away is $e^{-Kz}$. The smallest $K$, which is $2\pi/a$, gives the slowest decay. What remains is to find the prefactor, show that it is not zero, and control the other terms.

## Setting and theorem

The charges are at $(ma,na,0)$, with $m,n$ integers. Write $\mathbf r=(x,y)$ for the lateral position. SI units are used. The assumptions are:

1. All charges are equal and all sites are occupied.
2. The dielectric is uniform, isotropic, linear and unbounded.
3. The potential $\phi$ has the lateral period of the lattice, is even in $z$, and grows no faster than linearly as $|z|\to\infty$.

The third assumption is needed because the Coulomb sum over an infinite charged sheet diverges. It selects the solution without an external field and leaves only an additive constant free.

**Theorem.** For $z>0$,

$$\phi(\mathbf r,z)=\phi_0(z)+\frac{q}{2\pi\varepsilon a}\left[\cos\frac{2\pi x}{a}+\cos\frac{2\pi y}{a}\right]e^{-2\pi z/a}+R(\mathbf r,z),$$

where $\phi_0=\text{const}-qz/(2\varepsilon a^2)$ has no lateral variation, and $R=O(e^{-2\sqrt2\,\pi z/a})$ as $z/a\to\infty$. The potential above a charge minus that above a cell centre is

$$\Delta(z)=\frac{2q}{\pi\varepsilon a}\,e^{-2\pi z/a}\left[1+O\!\left(e^{-2\pi(\sqrt5-1)z/a}\right)\right].$$

Only the modulation decays. The uniform part is that of a charged sheet, with a constant field on each side.

## Lemma 1: the Fourier components

Let $\mathbf G=(2\pi/a)(m,n)$, $G=|\mathbf G|$, and expand

$$\phi(\mathbf r,z)=\sum_{\mathbf G}\phi_{\mathbf G}(z)\,e^{i\mathbf G\cdot\mathbf r}.$$

**Claim.** For $\mathbf G\neq0$,

$$\phi_{\mathbf G}(z)=\frac{q}{2\varepsilon a^2G}\,e^{-G|z|}.$$

**Proof.** A Fourier coefficient of the charge density is its average over one cell, weighted by $e^{-i\mathbf G\cdot\mathbf r}$. The cell has area $a^2$ and holds one charge at $\mathbf r=0$, where the weight is 1. Every coefficient is therefore $(q/a^2)\delta(z)$.

Poisson's equation is $\nabla^2\phi=-\rho/\varepsilon$. The two lateral derivatives of $e^{i\mathbf G\cdot\mathbf r}$ give $-G^2$, so

$$\phi_{\mathbf G}''-G^2\phi_{\mathbf G}=-\frac{q}{\varepsilon a^2}\,\delta(z).$$

Away from $z=0$ the solutions are $e^{Gz}$ and $e^{-Gz}$. Assumption 3 excludes the growing one on each side. Continuity at $z=0$ makes the two amplitudes equal, so $\phi_{\mathbf G}=Ce^{-G|z|}$. Integrating the equation across $z=0$ gives the jump in slope:

$$\phi_{\mathbf G}'(0^+)-\phi_{\mathbf G}'(0^-)=-GC-GC=-\frac{q}{\varepsilon a^2}.$$

Hence $C=q/(2\varepsilon a^2G)$. $\square$

For $\mathbf G=0$ the equation is $\phi_0''=-(q/\varepsilon a^2)\delta(z)$. Its even solution has slope $-q/(2\varepsilon a^2)$ for $z>0$ and the opposite slope for $z<0$, as stated in the theorem.

## Lemma 2: the remainder

Put $k=\sqrt{m^2+n^2}$, so that $G=2\pi k/a$. The prefactor becomes

$$\frac{q}{2\varepsilon a^2G}=\frac{q}{2\varepsilon a^2}\,\frac{a}{2\pi k}=\frac{q}{4\pi\varepsilon a}\,\frac1k.$$

**Claim.** The terms with $k\ge\sqrt2$ add up to $O(e^{-2\sqrt2\,\pi z/a})$.

**Proof.** Fix any $z_0>0$ and take $z\ge z_0$. For $k\ge\sqrt2$,

$$e^{-2\pi kz/a}=e^{-2\pi kz_0/a}e^{-2\pi k(z-z_0)/a}\le e^{-2\pi kz_0/a}e^{-2\sqrt2\,\pi(z-z_0)/a}.$$

Since $|e^{i\mathbf G\cdot\mathbf r}|=1$,

$$|R|\le e^{-2\sqrt2\,\pi(z-z_0)/a}\;\frac{|q|}{4\pi\varepsilon a}\sum_{k\ge\sqrt2}\frac{e^{-2\pi kz_0/a}}{k}.$$

The last sum is finite. Indeed $1/k\le1$ and $k\ge(|m|+|n|)/\sqrt2$, so it is smaller than a product of two convergent geometric series, one in $|m|$ and one in $|n|$. It does not depend on $z$. $\square$

## Proof of the theorem

The shortest nonzero vectors are $(\pm1,0)$ and $(0,\pm1)$, all with $k=1$. Their sum is

$$\frac{q}{4\pi\varepsilon a}e^{-2\pi z/a}\left[e^{2\pi ix/a}+e^{-2\pi ix/a}+e^{2\pi iy/a}+e^{-2\pi iy/a}\right].$$

Each conjugate pair is twice a cosine, which turns the prefactor into $q/(2\pi\varepsilon a)$. Lemma 2 covers all remaining terms and proves the first formula.

For $\Delta$, note that $e^{i\mathbf G\cdot\mathbf r}$ equals 1 above a charge and $e^{i\pi(m+n)}=(-1)^{m+n}$ above the centre $(a/2,a/2)$. The difference is 0 for even $m+n$ and 2 for odd $m+n$. Therefore

$$\Delta(z)=\frac{q}{2\pi\varepsilon a}\sum_{m+n\ \text{odd}}\frac{e^{-2\pi kz/a}}{k}.$$

The four terms with $k=1$ give $4q/(2\pi\varepsilon a)=2q/(\pi\varepsilon a)$. The shells $k=\sqrt2$ and $k=2$ have even $m+n$ and drop out. The next contribution comes from the eight vectors of type $(2,1)$, with $k=\sqrt5$. Relative to the leading term it is

$$\frac{8/\sqrt5}{4}\,e^{-2\pi(\sqrt5-1)z/a}=\frac{2}{\sqrt5}\,e^{-2\pi(\sqrt5-1)z/a}.$$

The argument of Lemma 2, started at $k=\sqrt5$, bounds the rest. $\square$

**Remark: two accuracies.** The $\sqrt2$ shell cancels in $\Delta$ but not in the full pattern. Directly above a charge its ratio to the leading modulation is

$$\frac{4e^{-2\sqrt2\,\pi z/a}/\sqrt2}{4e^{-2\pi z/a}}=\frac{1}{\sqrt2}\,e^{-2\pi(\sqrt2-1)z/a}.$$

The leading term may thus give $\Delta$ well while describing the shape of the pattern less well.

**Remark: the near limit.** For $z\ll a$ many shells contribute and the exponential law fails. Subtracting the potential of the charge at the origin leaves a function that is harmonic, and hence bounded, near that point. The potential above the cell centre is bounded too. Thus $\Delta=q/(4\pi\varepsilon z)+O(q/\varepsilon a)$ for point charges: close to one charge, its own Coulomb potential dominates.

**Remark: partial filling.** Suppose that alternate sites are empty, in a checkerboard. The occupied sites form a square lattice of pitch $\sqrt2\,a$. The theorem applies with that pitch, and the leading decay becomes $e^{-\sqrt2\,\pi z/a}$. Regular empty sites therefore make the modulation reach farther.

## Lemma 3: charges of finite size

Let every nanocrystal carry the same charge cloud $\rho_c(\mathbf r',z')$, centred on its site. Above the cloud, an element at height $z'$ contributes with $e^{-G(z-z')}$, and its lateral displacement adds the phase $e^{-i\mathbf G\cdot\mathbf r'}$. Each component of Lemma 1 is multiplied by

$$F_{\mathbf G}=\frac1q\int\rho_c\,e^{Gz'-i\mathbf G\cdot\mathbf r'}\,d^3r'.$$

**Claim.** If the cloud is spherically symmetric, $F_{\mathbf G}=1$.

**Proof.** The Laplacian multiplies $e^{Gz'-i\mathbf G\cdot\mathbf r'}$ by $G^2-G^2=0$, so this function is harmonic. Its average over any sphere about the origin equals its value at the centre, which is 1. Summing over the shells of the cloud gives $q/q=1$. $\square$

Other shapes change the prefactor but not the allowed exponents. If $F_{\mathbf G}$ vanishes for the shortest vectors, the leading term is absent and a faster one takes over.

## Worked example: a silicon-nanocrystal memory

Take $a=10$ nm, dots of radius 2.5 nm with one electron each, and a tunnel oxide of 5 nm. The channel interface is then $2.5+5=7.5$ nm from the dot centres. The channel is taken as depleted, so that mobile carriers do not screen the potential; screening is left out. The oxide has relative permittivity 3.9. Here $q=-e$, so the potential is lowest and an electron's energy highest above a dot. Magnitudes are quoted.

With $e/(4\pi\varepsilon)=0.3692$ V nm, the prefactor is

$$\frac{2e}{\pi\varepsilon a}=\frac{8}{a}\,\frac{e}{4\pi\varepsilon}=\frac{8\times0.3692}{10}\ \text{V}=295.4\ \text{mV}.$$

At the channel $e^{-2\pi\times0.75}=0.00898$, so the leading term is $295.4\times0.00898=2.65$ mV. A direct Coulomb sum over the sites, with a smooth distant cutoff, gives 2.66 mV. The leading term is also close at the neighbouring distances:

- At 5 nm it gives 12.76 mV; the direct sum gives 13.01 mV.
- At 10 nm it gives 0.5516 mV; the direct sum gives 0.5518 mV.

The direct sums at $z=1.5a$ and $2a$ give a decay rate of $6.28320/a$, against $2\pi/a=6.28319/a$. The modulation falls tenfold over $a\ln10/(2\pi)=3.66$ nm.

At the channel the full Fourier sum exceeds the leading $\Delta$ by 0.27 %. The $\sqrt2$ shell, however, is 10 % of the leading modulation above a dot. These are the two accuracies noted above.

In this ideal model $\Delta$ is about a tenth of the thermal voltage at 300 K, 25.85 mV. The uniform sheet field, 0.232 MV/cm on each side, does not share this decay.

## Corrections for a device

**Silicon below the oxide.** Let the permittivity change from $\varepsilon_1$ to $\varepsilon_2$ at the channel plane. For one component, let $I$ be the incident amplitude there, $r$ the reflected and $t$ the transmitted one. Continuity of potential and of normal displacement gives

$$I+r=t,\qquad \varepsilon_1(I-r)=\varepsilon_2t.$$

Multiplying the first equation by $\varepsilon_1$ and adding the second gives $2\varepsilon_1I=(\varepsilon_1+\varepsilon_2)t$, hence

$$\frac tI=\frac{2\varepsilon_1}{\varepsilon_1+\varepsilon_2}=\frac{2\times3.9}{3.9+11.7}=0.50.$$

This lowers $\Delta$ to 1.33 mV. A numerical solution that also includes a metal gate 12.5 nm from the dot centres gives the same factor, 0.5000, for the leading component. Both results give the dots the permittivity of the oxide. Silicon dots are polarized even without bias. The fields of their neighbours raise $\Delta$ by about 4 %, to 1.38 mV. If in addition all field lines of the sheet end on the gate, the mean normal field at the dots is 0.232 MV/cm, and the dipoles described next lower $\Delta$ to about 1.07 mV. Over p-type silicon neither case is a depleted channel. At zero mean field half the field lines of the electron sheet end on $5\times10^{11}$ accumulated holes per cm$^2$, and with all lines on the gate the silicon is at flat band. A linearized classical estimate of the hole screening, for doping from $10^{16}$ to $5\times10^{17}$ cm$^{-3}$, turns the factor 0.50 into 0.48 to 0.46 in the first case and 0.50 to 0.49 in the second. Depletion needs a mean field above 0.232 MV/cm directed towards the channel.

**Polarized dots.** Represent a dipole $p$ directed towards the channel by charges $\pm Q$ at $z=\pm\delta/2$, with $p=Q\delta$. For small $\delta$,

$$Q\left[e^{-G(z-\delta/2)}-e^{-G(z+\delta/2)}\right]\to Gp\,e^{-Gz}.$$

Compared with $q\,e^{-Gz}$, the relative change is $Gp/q$. The exponent is unchanged.

For a dielectric sphere of radius $R_d$ in a field $E$, the potential is $-Er\cos\theta+\beta ER_d^3\cos\theta/r^2$ outside and $-(1-\beta)Er\cos\theta$ inside. These agree at $r=R_d$. Continuity of normal displacement requires $\varepsilon_1(1+2\beta)=\varepsilon_2(1-\beta)$, so

$$\beta=\frac{\varepsilon_2-\varepsilon_1}{\varepsilon_2+2\varepsilon_1}=\frac{7.8}{19.5}=0.4,\qquad p=4\pi\varepsilon_1\beta R_d^3E.$$

For $E=1$ MV/cm $=0.1$ V/nm, an isolated dot has $p/e=0.4\times2.5^3\times0.1/0.3692=1.69$ nm. The opposing fields of the other dipoles reduce this to 1.60 nm. With $G=2\pi/a$, $|Gp/q|=0.628\times1.60=1.0$. One field direction therefore roughly doubles the leading modulation, and the other nearly cancels it. Here $E$ is the mean of the normal fields on the two sides of the dot plane, including the images of the stored charge. The shift of the stored electron inside the dot is left out; it adds roughly 0.1 to 0.2 to $|Gp/q|$, depending on the valley. A field of this size ends on about $2\times10^{12}$ charges per cm$^2$ in the silicon. Over p-type silicon only the cancelling direction is compatible with a depleted channel, and only for doping of a few $10^{17}$ cm$^{-3}$ or more. The doubling direction accumulates holes, which screen the modulation. The near cancellation results from the chosen numbers; it is not a general law. The prefactor of the ideal lattice is thus unreliable under such a field. The allowed exponents survive, but the factor $1+Gp/q$ differs from shell to shell. Near the cancellation the $\sqrt2$ shell, with a factor of about $1-\sqrt2$ from the dipoles alone and about $-0.35$ once the polarization by neighbours is included, can be as large at the channel as what is left of the leading one. The pattern there then falls faster than $e^{-2\pi z/a}$, and $\Delta$, which omits that shell, can understate its peak-to-peak size.

**Charge shape.** A uniformly charged flat disc of radius 2.5 nm, lying in the lattice plane, would have $F_{\mathbf G}=0.722$ for the leading vectors, a reduction of 28 %. This comparison keeps $z$ fixed. At a fixed 5 nm of tunnel oxide the disc lies 5 nm from the channel instead of 7.5 nm, and in the uniform dielectric $\Delta$ rises from 2.65 mV to $12.76\times0.722=9.2$ mV. A uniformly charged hemispherical dot of the same radius, with its flat face on the tunnel oxide, gives about 6 mV. With the silicon step these values are halved, to 4.6 and 2.9 mV against 1.33 mV, and giving the hemisphere the permittivity of silicon lowers its value to 2.7 mV at zero mean field. These factors of 3.5 and about 2 are as large as the silicon step or the doubling field, or larger, though smaller than the near cancellation. That cancellation depends on shape too: for the silicon hemisphere the two directions of 1 MV/cm give about 1.6 and 3.9 mV. Even in a spherical dot the silicon valley masses, 0.19 and 0.92, make the cloud non-spherical; for a hard wall they move $F_{\mathbf G}$ by up to about 4 % in the uniform dielectric and about 2 % when the dot has the permittivity of silicon.

## When the charges or positions are irregular

Let the charge numbers fluctuate independently from dot to dot, with standard deviation $s$. Include a metal gate at distance $h$ on the side away from the channel, but keep the dielectric uniform. The image of a dot lies $2h$ beyond it. With $A=z$ and $B=z+2h$, one electron at lateral distance $\varrho$ contributes, in magnitude,

$$v(\varrho)=\frac{e}{4\pi\varepsilon}\left[\frac1{\sqrt{\varrho^2+A^2}}-\frac1{\sqrt{\varrho^2+B^2}}\right].$$

Independent fluctuations have no cross terms, so the variance is $s^2\sum_jv(\varrho_j)^2$. Replace the sum by an integral with $1/a^2$ dots per area. With $u=\varrho^2$, and thus $\varrho\,d\varrho=du/2$, the integral needed is

$$J=\frac12\int_0^\infty\!\left[\frac1{u+A^2}+\frac1{u+B^2}-\frac2{\sqrt{(u+A^2)(u+B^2)}}\right]du.$$

An antiderivative, including the factor $\tfrac12$, is

$$\tfrac12\ln(u+A^2)+\tfrac12\ln(u+B^2)-2\ln\!\left(\sqrt{u+A^2}+\sqrt{u+B^2}\right).$$

It tends to $-2\ln2$ as $u\to\infty$ and equals $\ln(AB)-2\ln(A+B)$ at $u=0$. Subtracting,

$$J=\ln\frac{(A+B)^2}{4AB},\qquad \sigma_\phi^2\simeq s^2\left(\frac{e}{4\pi\varepsilon}\right)^2\frac{2\pi}{a^2}\,J.$$

Since $A+B=2(z+h)$ and $AB=(z+h)^2-h^2$, this is also $J=-\ln[1-h^2/(z+h)^2]$. For $z\gg h$ it tends to $h^2/z^2$, so $\sigma_\phi$ falls as $1/z$, not exponentially. Without a gate, $h\to\infty$ and $J$ diverges logarithmically in the unbounded dielectric; in a device the neutral substrate below the depletion layer cuts the divergence off. Irregular charges contain long lateral wavelengths, which the perfect lattice lacks.

For completely random positions with one electron per dot, divide the plane into small areas $dS$. The number of dots in each is a Poisson variable, whose variance equals its mean, $dS/a^2$. The same integral then follows without approximating a lattice sum, with $s=1$.

In the example, $h=12.5$ nm, $A=7.5$ nm and $B=32.5$ nm, so $J=\ln(1600/975)=0.495$. For $s=1$,

$$\sigma_\phi=0.3692\sqrt{\frac{2\pi\times0.495}{100}}\ \text{V}=65.1\ \text{mV}.$$

Random sampling of positions gives 64.8 mV. If instead the lattice is regular but 10 % of the dots are empty at random, $s=\sqrt{0.1\times0.9}=0.3$ and $\sigma_\phi=19.5$ mV.

For a fair comparison, the rms value of the regular pattern is needed. Each cosine has mean square $\tfrac12$, and their product averages to zero. The rms of their sum is 1, while its difference between dot and centre is 4. The regular rms value is therefore $\Delta/4=0.66$ mV in the same uniform dielectric. Ten per cent of empty dots produces a potential variation about thirty times larger.

## The model beside a real memory

A dot density of $10^{12}$ cm$^{-2}$, dots a few nanometres across and an oxide of a few nanometres are rough, representative values for silicon-nanocrystal memories. Deposited dots do not normally form a perfect square lattice, and the result is very sensitive to this assumption. In the uniform-dielectric model, complete positional randomness raises the rms modulation from 0.66 to 65 mV. Real dots cannot overlap, so 65 mV is a scale for the effect, not a prediction. The small lattice value supports a claim of smooth channel potential only if both positions and charges are sufficiently regular; a random lateral displacement of 0.1 nm rms along each axis already adds about 0.5 mV rms. Regular dots are not enough either. The ionized dopants of a depleted channel are left out here, and at a few $10^{17}$ cm$^{-3}$ their random positions produce some tens of mV rms at the interface, comparable to the effect of randomly placed dots.

Static charge is a reasonable assumption for direct tunnelling. Subtracting a rough confinement energy of 0.23 eV from a rough 3.1 eV barrier leaves 2.87 eV. A semiclassical estimate takes the lifetime as $(h/E_c)\exp\left(2\int\kappa\,ds\right)$, where $h$ is now Planck's constant, $E_c$ is the confinement energy, $E_c/h$ serves as a rough attempt rate, and the integral runs through the 5 nm of oxide. Here $\kappa=\sqrt{2m(U-eFs)}/\hbar$, with $U=2.87$ eV, applied field $F$ and oxide mass $m$. The 0.23 eV is the infinite-wall value for an isotropic dot mass of $0.26\,m_e$; a finite barrier lowers it to about 0.19 eV. With $m=0.42\,m_e$, and with the field of the stored charges left out, the lifetimes are $5\times10^{10}$ s without an applied field and $4\times10^{9}$ s at 1 MV/cm. The latter is for the field direction that pushes the electron towards the channel, the one that accumulates holes. It takes the full barrier $U$ at the pole and a uniform field. The level, however, follows the potential at the dot centre; with the sphere potential given above, the barrier is lower by $(1-\beta)ER_d=0.15$ V at the pole and by 0.74 V at the channel, and the lifetime falls to about $4\times10^{8}$ s. In the opposite direction the drop of at least 0.5 V across the oxide puts the dot level about 0.3 eV or more below the conduction-band edge of the channel, so elastic tunnelling into that band is closed and the formula does not apply. The lifetimes depend exponentially on the poorly known oxide mass: between $0.30\,m_e$ and $0.50\,m_e$ the zero-field value runs from about $10^{7}$ to $10^{13}$ s. The planar formula also overstates the attempt rate, because only the pole of the sphere lies 5 nm from the channel. A three-dimensional transmission estimate with the finite-barrier level and isotropic masses gives a prefactor near $5\times10^{11}$ s$^{-1}$ instead of $6\times10^{13}$ s$^{-1}$, and zero-field lifetimes about two orders of magnitude longer. Leakage through traps is omitted and can shorten them. In the uniform dielectric without a gate, the stored charge produces 0.67 MV/cm at the dot surface. An applied 1 MV/cm, enhanced there by $1+2\beta=1.8$, brings the total to 2.47 MV/cm, below the rough oxide breakdown field of 10 MV/cm. With silicon dots and all field lines of the sheet ending on the gate, the stored charge alone gives about 1.1 MV/cm on the gate side, still far below breakdown.

## Table of computed values

```
Pitch: 10.0 nm
Dot radius: 2.5 nm
Tunnel oxide thickness: 5.0 nm
Dot centre to channel: 7.5 nm
Dot centre to gate: 12.5 nm
Relative permittivity, oxide (rough): 3.9
Relative permittivity, silicon (rough): 11.7
Dot density: 1.00e+12 cm^-2
e/(4 pi eps): 0.3692 V nm
Prefactor of Delta: 295.4 mV
Decay rate from direct sum: 6.28320 / pitch
2 pi for comparison: 6.28319
Distance for tenfold decay: 3.66 nm
z = 5.0 nm, Delta direct: 13.0097 mV
  full Fourier sum: 13.0097 mV
  leading term: 12.7644 mV
z = 7.5 nm, Delta direct: 2.6605 mV
  full Fourier sum: 2.6605 mV
  leading term: 2.6535 mV
z = 10.0 nm, Delta direct: 0.5518 mV
  full Fourier sum: 0.5518 mV
  leading term: 0.5516 mV
exp(-2 pi z/a) at channel: 0.00898
Correction to Delta at channel: 0.267 %
sqrt2 shell/leading, above dot: 10.04 %
Thermal voltage at 300 K: 25.85 mV
Thermal voltage at 358 K: 30.85 mV
Uniform sheet field, one side: 0.232 MV/cm
Spherical cloud factor: 1.000000
Flat disc factor, same radius: 0.722
Silicon interface factor, formula: 0.5000
Interface factor, numerical with gate: 0.5000
Delta with silicon step: 1.327 mV
Average field for polarization: 1.0 MV/cm
Dipole length p/e: 1.603 nm
Dipole/charge modulation ratio: 1.007
Fraction of empty dots: 0.10
Charge spread per dot: 0.30 e
Rms potential from empty dots: 19.5 mV
Rms, random positions, formula: 65.1 mV
Rms, random positions, sampled: 64.8 mV
Stored-charge field at dot surface: 0.67 MV/cm
Peak field with applied field: 2.47 MV/cm
Oxide breakdown field (rough): 10 MV/cm
Oxide barrier (rough): 3.1 eV
Oxide, dot masses (rough): 0.42, 0.26 m_e
Dot confinement energy (rough): 0.23 eV
Tunnelling lifetime, zero field: 5e+10 s
Tunnelling lifetime, 1 MV/cm: 4e+09 s
```
